# Equilibrium hole density in aluminium-doped 4H-SiC at 300 K: verification in Python

```python
"""
Hole density of aluminium-doped 4H-SiC with incomplete ionisation.

Result under test (no donors, Boltzmann holes, one bound hole at most):
    p = 2 NA / (1 + sqrt(1 + 4 NA / N1)),  N1 = (NV / g) exp(-EA / kT)
With ND ionised donors:
    p (p + ND) / (NA - ND - p) = N1

p  : free-hole density, cm^-3        NA : acceptor density, cm^-3
NV : effective valence density       ND : donor density, cm^-3
EA : acceptor binding energy, eV     EF : Fermi level above valence edge, eV
g  : number of bound-hole states     kT : thermal energy, eV

The independent road enumerates the hole configurations of an acceptor,
integrates the Fermi distribution of free holes, and solves neutrality for EF.
"""
from itertools import product
import numpy as np
from scipy.constants import k, e
from scipy.integrate import quad
from scipy.optimize import brentq

T = 300.0
kT = k * T / e
NA = 1.0e18
NV = 2.5e19
EA = 0.20
g = 4
REPULSION = 1.0  # eV per pair of holes on one acceptor


def mass_action_density(binding=EA, states=g):
    return NV / states * np.exp(-binding / kT)


def hole_formula(acceptors=NA, binding=EA, states=g):
    n1 = mass_action_density(binding, states)
    return 2 * acceptors / (1 + np.sqrt(1 + 4 * acceptors / n1))


def hole_formula_compensated(donors, acceptors=NA):
    n1 = mass_action_density()
    half = (n1 + donors) / 2
    return -half + np.sqrt(half**2 + n1 * (acceptors - donors))


def free_holes(fermi):
    """Parabolic-band Fermi integral, with energy = kT * t**2."""
    eta = fermi / kT
    integral = quad(lambda t: 2 * t * t / (1 + np.exp(t * t + eta)),
                    0, 8, epsabs=0, epsrel=1e-10, limit=200)[0]
    return NV * 2 / np.sqrt(np.pi) * integral


def ionised_fraction(fermi, binding, states):
    """Grand-canonical sum over every occupation of the bound orbitals."""
    total = 0.0
    empty = 0.0
    for occupation in product((0, 1), repeat=states):
        n = sum(occupation)
        energy = -binding * n + REPULSION * n * (n - 1) / 2
        weight = np.exp(-(energy + n * fermi) / kT)
        total += weight
        if n == 0:
            empty += weight
    return empty / total


def solve_neutrality(acceptors=NA, binding=EA, states=g, donors=0.0):
    def charge(fermi):
        negative = acceptors * ionised_fraction(fermi, binding, states)
        return (free_holes(fermi) + donors - negative) / acceptors
    fermi = brentq(charge, 0.0, 1.0, xtol=1e-14, rtol=1e-13)
    return free_holes(fermi), fermi


# Main result against the numerical solution.
# Tolerance 1e-3: Boltzmann statistics err by a few parts in 1e4 here.
N1 = mass_action_density()
p = hole_formula()
EF = kT * np.log(NV / p)
p_numeric, EF_numeric = solve_neutrality()
assert abs(p / p_numeric - 1) < 1e-3
assert abs(EF - EF_numeric) < 5e-5

# Occupation law against the sum over configurations.
for level in (0.10, EF, 0.20, 0.30):
    law = 1 / (1 + g * np.exp((EA - level) / kT))
    assert abs(law / ionised_fraction(level, EA, g) - 1) < 1e-8

# Size of the Boltzmann error against the Fermi integral.
boltzmann_error = NV * np.exp(-EF / kT) / free_holes(EF) - 1
predicted_error = np.exp(-EF / kT) / np.sqrt(8)
assert abs(boltzmann_error / predicted_error - 1) < 0.01

# Other dopings, binding energies and degeneracy.
dopings = (1e15, 1e16, 1e17, 1e18)
fractions = []
for doping in dopings:
    value = hole_formula(acceptors=doping)
    assert abs(value / solve_neutrality(acceptors=doping)[0] - 1) < 1e-3
    fractions.append(value / doping)
assert all(a > b for a, b in zip(fractions, fractions[1:]))

p_shallow = hole_formula(binding=0.19)
p_deep = hole_formula(binding=0.21)
p_g2 = hole_formula(states=2)
assert abs(p_shallow / solve_neutrality(binding=0.19)[0] - 1) < 1e-3
assert abs(p_deep / solve_neutrality(binding=0.21)[0] - 1) < 1e-3
assert abs(p_g2 / solve_neutrality(states=2)[0] - 1) < 1e-3

# Compensation.
ND = 1e16
p_comp = hole_formula_compensated(ND)
assert abs(p_comp / solve_neutrality(donors=ND)[0] - 1) < 1e-3

# Sensitivity to the binding energy, by finite differences.
# Tolerance 2e-3 again covers the Boltzmann approximation.
f = p / NA
slope = -(1 - f) / (2 - f) / kT
step = 1e-3
upper = solve_neutrality(binding=EA + step)[0]
lower = solve_neutrality(binding=EA - step)[0]
slope_numeric = np.log(upper / lower) / (2 * step)
assert abs(slope / slope_numeric - 1) < 2e-3

# Weak-ionisation estimate and the position of the Fermi level.
p_weak = np.sqrt(N1 * NA)
assert 0 < p_weak / p - 1 < 0.05
assert 3 * kT < EF < EA

# Generous bound on electrons: small gap, large conduction density.
gap_bound = 3.0
NC_bound = 1e20
n_bound = NC_bound * np.exp(-(gap_bound - EF) / kT)
assert n_bound < 1e-10 * p

print(f"Temperature: {T:.0f} K")
print(f"Thermal energy kT: {kT:.6f} eV")
print(f"Acceptor density NA: {NA:.2e} cm^-3")
print(f"Valence density NV: {NV:.2e} cm^-3")
print(f"Binding energy EA: {EA:.2f} eV")
print(f"Degeneracy g: {g} (dimensionless)")
print(f"EA/kT: {EA / kT:.4f} (dimensionless)")
print(f"exp(-EA/kT): {np.exp(-EA / kT):.4e} (dimensionless)")
print(f"NV/g: {NV / g:.3e} cm^-3")
print(f"N1: {N1:.4e} cm^-3")
print(f"4 NA/N1: {4 * NA / N1:.2f} (dimensionless)")
print(f"Square root in p: {np.sqrt(1 + 4 * NA / N1):.4f} (dimensionless)")
print(f"Hole density p, formula: {p:.4e} cm^-3")
print(f"Hole density p, formula: {p * 1e6:.4e} m^-3")
print(f"Hole density p, numerical: {p_numeric:.4e} cm^-3")
print(f"Formula minus numerical: {100 * (p / p_numeric - 1):.3f} percent")
print(f"Ionised fraction p/NA: {100 * f:.3f} percent")
print(f"Neutral acceptors NA-p: {NA - p:.4e} cm^-3")
print(f"Full ionisation over p: {NA / p:.2f} (ratio)")
print(f"Weak-ionisation estimate: {p_weak:.4e} cm^-3")
print(f"Its excess over p: {100 * (p_weak / p - 1):.2f} percent")
print(f"Fermi level EF, formula: {EF:.5f} eV")
print(f"Fermi level EF, numerical: {EF_numeric:.5f} eV")
print(f"EF/kT: {EF / kT:.3f} (dimensionless)")
print(f"EA-EF: {EA - EF:.5f} eV")
print(f"Neutral/ionised ratio: {(NA - p) / p:.3f} (ratio)")
print(f"Boltzmann error at fixed EF: {100 * boltzmann_error:.4f} percent")
print(f"Gap used in electron bound: {gap_bound:.1f} eV")
print(f"NC used in electron bound: {NC_bound:.1e} cm^-3")
print(f"Electron density bound: {n_bound:.1e} cm^-3")
print(f"d ln p/dEA, formula: {slope:.3f} per eV")
print(f"d ln p/dEA, numerical: {slope_numeric:.3f} per eV")
print(f"p for EA = 0.19 eV: {p_shallow:.4e} cm^-3")
print(f"  change: {100 * (p_shallow / p - 1):.2f} percent")
print(f"p for EA = 0.21 eV: {p_deep:.4e} cm^-3")
print(f"  change: {100 * (p_deep / p - 1):.2f} percent")
print(f"p for g = 2: {p_g2:.4e} cm^-3")
print(f"  change: {100 * (p_g2 / p - 1):.2f} percent")
print(f"Donor density ND: {ND:.1e} cm^-3")
print(f"p with these donors: {p_comp:.4e} cm^-3")
print(f"  change: {100 * (p_comp / p - 1):.2f} percent")
for doping, fraction in zip(dopings, fractions):
    print(f"NA = {doping:.0e} cm^-3: p = {fraction * doping:.4e} cm^-3, "
          f"ionised {100 * fraction:.2f} percent")
print("finished without a failed check")
```

Output:

```
Temperature: 300 K
Thermal energy kT: 0.025852 eV
Acceptor density NA: 1.00e+18 cm^-3
Valence density NV: 2.50e+19 cm^-3
Binding energy EA: 0.20 eV
Degeneracy g: 4 (dimensionless)
EA/kT: 7.7363 (dimensionless)
exp(-EA/kT): 4.3666e-04 (dimensionless)
NV/g: 6.250e+18 cm^-3
N1: 2.7292e+15 cm^-3
4 NA/N1: 1465.66 (dimensionless)
Square root in p: 38.2969 (dimensionless)
Hole density p, formula: 5.0895e+16 cm^-3
Hole density p, formula: 5.0895e+22 m^-3
Hole density p, numerical: 5.0877e+16 cm^-3
Formula minus numerical: 0.035 percent
Ionised fraction p/NA: 5.089 percent
Neutral acceptors NA-p: 9.4911e+17 cm^-3
Full ionisation over p: 19.65 (ratio)
Weak-ionisation estimate: 5.2241e+16 cm^-3
Its excess over p: 2.65 percent
Fermi level EF, formula: 0.16020 eV
Fermi level EF, numerical: 0.16019 eV
EF/kT: 6.197 (dimensionless)
EA-EF: 0.03980 eV
Neutral/ionised ratio: 18.648 (ratio)
Boltzmann error at fixed EF: 0.0719 percent
Gap used in electron bound: 3.0 eV
NC used in electron bound: 1.0e+20 cm^-3
Electron density bound: 2.0e-28 cm^-3
d ln p/dEA, formula: -18.836 per eV
d ln p/dEA, numerical: -18.829 per eV
p for EA = 0.19 eV: 6.1411e+16 cm^-3
  change: 20.66 percent
p for EA = 0.21 eV: 4.2138e+16 cm^-3
  change: -17.21 percent
p for g = 2: 7.1202e+16 cm^-3
  change: 39.90 percent
Donor density ND: 1.0e+16 cm^-3
p with these donors: 4.6003e+16 cm^-3
  change: -9.61 percent
NA = 1e+15 cm^-3: p = 7.7814e+14 cm^-3, ionised 77.81 percent
NA = 1e+16 cm^-3: p = 4.0348e+15 cm^-3, ionised 40.35 percent
NA = 1e+17 cm^-3: p = 1.5212e+16 cm^-3, ionised 15.21 percent
NA = 1e+18 cm^-3: p = 5.0895e+16 cm^-3, ionised 5.09 percent
finished without a failed check
```
